# Margin comments: the adatom peak for Cu on Cu(111), read backwards

**Beside "irreversible nucleation".** Premises: two adatoms that meet form a stable, immobile island; nothing evaporates; islands do not coalesce; direct impingement on adatoms and islands is left out; one constant capture number $\sigma$ serves adatoms and islands. Densities $n$ (adatoms) and $N$ (islands) are per site, $D$ is in sites per second, $F$ in monolayers per second, and $\theta=Ft$. With $K=\sigma D/F$,

$$\frac{dn}{d\theta}=1-2Kn^2-KnN,\qquad \frac{dN}{d\theta}=Kn^2 .$$

The 2 counts both adatoms lost per nucleation.

**Beside "scales as $(F/D)^{1/2}$".** Put $n=u/\sqrt K$, $N=v/\sqrt K$, $\theta=s/\sqrt K$. Then $K$ drops out:

$$u'=1-2u^2-uv,\qquad v'=u^2,\qquad u(0)=v(0)=0 .$$

Hence the peak sits at pure numbers $\hat s,\hat u$, and

$$\hat\theta=\hat s\,K^{-1/2},\qquad \hat n=\hat u\,K^{-1/2}.$$

Here $\hat\theta$ defines the crossover coverage. Early on, $n\simeq\theta$ and $N\simeq K\theta^3/3$.

**Beside "then peaks".** If $u'$ stayed positive, $v$ would grow without bound and make $u'$ negative, so $u'$ must vanish somewhere. There $u''=-u^3<0$: every stationary point is a maximum, so there is one. Numerical integration gives $\hat s=$ 1.36, $\hat u=$ 0.631, $\hat v=$ 0.321.

**Beside "capture balances deposition".** The balance is $2\hat u^2+\hat u\hat v=1$. Nucleation takes 79.7 % of the arriving atoms at the peak, capture by existing islands 20.3 %. Both belong in the balance, and nucleation is the larger.

**Problem.** These values are made for the exercise and rounded as data are. Find $K$, $D$ and the diffusion barrier $E$.

| Quantity | Value | Standard error |
|---|---|---|
| $T$ | 40 K | 0.5 K |
| $F$ | 0.01 ML/s | 5 % |
| $\hat n$ | 2.4 × 10⁻⁵ per site | 5 % |
| $\hat\theta$ | 5.5 × 10⁻⁵ ML | see the last comment |

Take $D=\nu_0e^{-E/k_BT}$ with assumed $\nu_0=$ 10¹² s⁻¹ and assumed $\sigma=$ 3.

**Solution.** The height gives $K=(\hat u/\hat n)^2=$ 6.92 × 10⁸. Then $D=KF/\sigma=$ 2.31 × 10⁶ sites per second, and

$$E=k_BT\ln\frac{\nu_0\sigma\hat n^2}{\hat u^2F}=\text{44.7 meV}.$$

This barrier is the model's, since it rests on $\nu_0$ and $\sigma$.

**Beside "error".** To first order $\delta K/K=-2\,\delta\hat n/\hat n$, a standard error of 10 %. Differentiating $E$ at fixed $\nu_0,\sigma$,

$$\delta E=k_BT\left(2\frac{\delta\hat n}{\hat n}-\frac{\delta F}{F}\right)+E\,\frac{\delta T}{T}.$$

For independent errors the terms add in quadrature: 0.68 meV. Replacing $\sigma$ by $2\sigma$ raises $E$ by $k_BT\ln2=$ 2.4 meV.

**Beside "crossover coverage".** Why infer $K$ from the height? Near the top $u\simeq\hat u-\hat u^3(s-\hat s)^2/2$. A relative scatter $\varepsilon$ between readings therefore blurs the position by $|s-\hat s|\simeq\sqrt{2\varepsilon}/\hat u$, which goes as $\sqrt\varepsilon$. For $\varepsilon=$ 1 %, a given value of the exercise, integration with the inferred $K$ keeps $n$ within $\varepsilon$ of its peak from $\theta=$ 4.39 × 10⁻⁵ to 6.12 × 10⁻⁵ ML. The reading $\hat\theta=$ 5.5 × 10⁻⁵ ML lies inside, so the two data agree with one $K$.